# Curvature of Arrhenius Plots for Parallel Self-Diffusion Channels: verification in Python

```python
"""Parallel self-diffusion channels and the curvature of an Arrhenius plot.

Result under test: for D = sum_i D_i0 exp(-beta H_i), with constant D_i0 and H_i,
    d2(ln D)/d(beta)2 = sum_i w_i H_i^2 - (sum_i w_i H_i)^2,   w_i = D_i / D.
beta = 1/(k_B T) in 1/eV, H_i = activation enthalpy in eV, D in cm2/s,
w_i = share of the tracer flux carried by channel i.
If H_i depends on T, with C_i = dH_i/dT, the term k_B T^2 sum_i w_i C_i is added.
The example uses rough, rounded parameters in the regime of silicon.
"""
import mpmath as mp
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

mp.mp.dps = 30
K_B = mp.mpf(const.k) / mp.mpf(const.e)      # eV/K


def log_total(beta, prefactors, enthalpies):
    return mp.log(sum(d * mp.exp(-beta * h) for d, h in zip(prefactors, enthalpies)))


def flux_shares(beta, prefactors, enthalpies):
    parts = [d * mp.exp(-beta * h) for d, h in zip(prefactors, enthalpies)]
    return [p / sum(parts) for p in parts]


def mean_and_variance(beta, prefactors, enthalpies):
    shares = flux_shares(beta, prefactors, enthalpies)
    mean = sum(w * h for w, h in zip(shares, enthalpies))
    return mean, sum(w * h**2 for w, h in zip(shares, enthalpies)) - mean**2


def close(a, b, tolerance=1e-10):
    return abs(a - b) <= tolerance * max(1, abs(b))


# --- Additivity: master equation for a tracer moved by two kinds of encounter.
def tracer_variance(encounters, time, half_width=60):
    size = 2 * half_width + 1
    generator = np.zeros((size, size))
    for shift, rate in encounters:
        generator += rate * (np.eye(size, k=-shift) - np.eye(size))
    probability = expm(generator * time)[:, half_width]
    position = np.arange(size) - half_width
    return probability @ position**2 - (probability @ position)**2


kind_a = [(2, 0.10), (-1, 0.20)]             # zero mean but not symmetric
kind_b = [(1, 0.15), (-1, 0.15), (3, 0.02), (-3, 0.02)]
duration = 5.0
both = tracer_variance(kind_a + kind_b, duration)
expected = duration * sum(rate * shift**2 for shift, rate in kind_a + kind_b)
assert abs(both - expected) < 1e-8
assert abs(both - tracer_variance(kind_a, duration)
           - tracer_variance(kind_b, duration)) < 1e-8

# --- Dilute defect fraction: explicit sum over all numbers of defects.
sites, reduced_energy = 200, mp.mpf(12)
weights = [mp.binomial(sites, n) * mp.exp(-n * reduced_energy) for n in range(sites + 1)]
fraction = sum(n * w for n, w in enumerate(weights)) / sum(weights) / sites
# The dilute law neglects site blocking, of relative size exp(-12) = 6e-6.
assert abs(fraction / mp.exp(-reduced_energy) - 1) < 1e-5

# --- General theorem: three channels, numerical derivatives of ln D.
three_d = [mp.mpf(2000), mp.mpf(3), mp.mpf("0.005")]
three_h = [mp.mpf("4.9"), mp.mpf("4.3"), mp.mpf("3.7")]
for beta in map(mp.mpf, (7, 9, 11, 13)):
    mean, variance = mean_and_variance(beta, three_d, three_h)
    slope = mp.diff(lambda b: log_total(b, three_d, three_h), beta)
    bend = mp.diff(lambda b: log_total(b, three_d, three_h), beta, 2)
    shares = flux_shares(beta, three_d, three_h)
    pair_sum = sum(wi * wj * (hi - hj)**2 for wi, hi in zip(shares, three_h)
                   for wj, hj in zip(shares, three_h)) / 2
    assert close(slope, -mean) and close(bend, variance) and close(bend, pair_sum)
    assert 0 < bend <= (max(three_h) - min(three_h))**2 / 4
    for i in range(3):
        response = mp.diff(lambda b: flux_shares(b, three_d, three_h)[i], beta)
        assert close(response, -shares[i] * (three_h[i] - mean))
equal_h = [mp.mpf("4.3")] * 3
assert abs(mp.diff(lambda b: log_total(b, three_d, equal_h), mp.mpf(10), 2)) < 1e-10

# --- Two-channel example: interstitial first, vacancy second.
D0 = [mp.mpf(2000), mp.mpf("0.005")]         # cm2/s
H = [mp.mpf("4.9"), mp.mpf("3.7")]           # eV
gap_h = H[0] - H[1]
beta_c = mp.log(D0[0] / D0[1]) / gap_h
T_c = 1 / (K_B * beta_c)
peak = gap_h**2 / 4
width = 4 * mp.acosh(mp.sqrt(2)) / gap_h


def numerical_bend(beta):
    return mp.diff(lambda b: log_total(b, D0, H), beta, 2)


for offset in map(mp.mpf, (-3, -1, 0, 2)):
    formula = peak * mp.sech(gap_h * offset / 2)**2
    assert close(numerical_bend(beta_c + offset), formula)
for side in (-1, 1):
    assert close(numerical_bend(beta_c + side * width / 2), peak / 2)

# --- Three equally spaced points in beta and the triangular average.
T_cold, T_hot = mp.mpf(1000), mp.mpf(1600)
beta_cold, beta_hot = 1 / (K_B * T_cold), 1 / (K_B * T_hot)
beta_mid, step = (beta_cold + beta_hot) / 2, (beta_cold - beta_hot) / 2
T_mid = 1 / (K_B * beta_mid)


def three_point(log_hot, log_mid, log_cold):
    return (log_hot - 2 * log_mid + log_cold) / step**2


window = three_point(*[log_total(b, D0, H) for b in (beta_hot, beta_mid, beta_cold)])
average = mp.quad(lambda s: (step - abs(s)) * mean_and_variance(beta_mid + s, D0, H)[1],
                  [-step, 0, step]) / step**2
assert close(window, average)

# --- Tangent at the hot end, carried to the cold end.
hot_mean = mean_and_variance(beta_hot, D0, H)[0]
tangent_log = log_total(beta_hot, D0, H) - hot_mean * (beta_cold - beta_hot)
tangent_ratio = mp.exp(log_total(beta_cold, D0, H) - tangent_log)
assert tangent_ratio > 1


# --- Temperature-dependent enthalpies, H_i(T) = H_i + c_i k_B (T - T_c).
def log_total_heat(beta, heat):
    T = 1 / (K_B * beta)
    change = 1 - T_c / T - mp.log(T / T_c)
    return mp.log(sum(d * mp.exp(-beta * h - c * change)
                      for d, h, c in zip(D0, H, heat)))


test_T, test_heat = mp.mpf(1300), [mp.mpf(2), mp.mpf(-1)]
test_beta = 1 / (K_B * test_T)
change = 1 - T_c / test_T - mp.log(test_T / T_c)
local_d = [d * mp.exp(-b_h - c * change + test_beta * h_T) for d, b_h, c, h_T in zip(
    D0, [test_beta * h for h in H], test_heat,
    [h + c * K_B * (test_T - T_c) for h, c in zip(H, test_heat)])]
local_h = [h + c * K_B * (test_T - T_c) for h, c in zip(H, test_heat)]
local_w = flux_shares(test_beta, local_d, local_h)
extra = K_B * test_T**2 * sum(w * c * K_B for w, c in zip(local_w, test_heat))
full_bend = mp.diff(lambda b: log_total_heat(b, test_heat), test_beta, 2)
assert close(full_bend, mean_and_variance(test_beta, local_d, local_h)[1] + extra)

# --- Sizes of neglected effects, with rough silicon values for the band gap.
# The heat capacity from gap narrowing depends strongly on the gap formula chosen:
# formulas that agree near 300 K can differ in it by more than a factor of ten.
GAP_ZERO, GAP_SLOPE, GAP_T = mp.mpf("1.17"), mp.mpf("4.7e-4"), mp.mpf(640)
MASS_RATIO = 1.1                             # density-of-states mass, both bands
DONORS = mp.mpf("1e16")                      # cm^-3
SUPERSATURATION = mp.mpf("1.1")


def band_gap(T):
    return GAP_ZERO - GAP_SLOPE * T**2 / (T + GAP_T)


def intrinsic_density(T):
    thermal = MASS_RATIO * const.m_e * const.k * T / (2 * mp.pi * const.hbar**2)
    return 2 * thermal**mp.mpf("1.5") * mp.exp(-band_gap(T) / (2 * K_B * T)) / 10**6


def electron_ratio(T):
    n_i = intrinsic_density(T)
    return (DONORS / 2 + mp.sqrt(DONORS**2 / 4 + n_i**2)) / n_i


gap_heat = abs(T_c * mp.diff(band_gap, T_c, 2) / 2) / K_B
points = (beta_hot, beta_mid, beta_cold)
heat_shift = three_point(*[log_total_heat(b, [1, 1]) for b in points]) - window
doped = [log_total(b, [D0[0], D0[1] * electron_ratio(1 / (K_B * b))], H) for b in points]
doping_shift = three_point(*doped) - window
cold_log = log_total(beta_cold, [D0[0] / SUPERSATURATION, D0[1] * SUPERSATURATION], H)
super_shift = (cold_log - log_total(beta_cold, D0, H)) / step**2
cold_change = mp.exp(cold_log - log_total(beta_cold, D0, H)) - 1
anneal_days = 30
cold_D = mp.exp(log_total(beta_cold, D0, H))
spread_nm = mp.sqrt(2 * cold_D * anneal_days * const.day) * 10**7


def show(label, value, unit, form=".4g"):
    print(f"{label}: {format(float(value), form)} {unit}")


show("Interstitial prefactor", D0[0], "cm2/s")
show("Interstitial enthalpy", H[0], "eV")
show("Vacancy prefactor", D0[1], "cm2/s")
show("Vacancy enthalpy", H[1], "eV")
show("Enthalpy difference", gap_h, "eV")
show("Crossing inverse thermal energy", beta_c, "1/eV", ".3f")
show("Crossing temperature", T_c, "K", ".1f")
show("Peak curvature in inverse thermal energy", peak, "eV^2")
show("Peak curvature of ln D in 1/T", peak / K_B**2, "K^2")
show("Full width of bend at half maximum", width, "1/eV")
show("Half-maximum temperature, cold side", 1 / (K_B * (beta_c + width / 2)), "K", ".1f")
show("Half-maximum temperature, hot side", 1 / (K_B * (beta_c - width / 2)), "K", ".1f")
print("Rows: T (K), beta (1/eV), D (cm2/s), vacancy share, mean H (eV),")
print("      variance (eV^2), added curvature for C = 1 k_B (eV^2)")
for T in (T_cold, T_c, T_mid, T_hot):
    b = 1 / (K_B * T)
    mean, variance = mean_and_variance(b, D0, H)
    row = [float(v) for v in (T, b, mp.exp(log_total(b, D0, H)),
                              flux_shares(b, D0, H)[1], mean, variance, (K_B * T)**2)]
    print("{:.1f}  {:.3f}  {:.3e}  {:.4f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
show("Point spacing in inverse thermal energy", step, "1/eV")
show("Three-point curvature", window, "eV^2", ".4f")
show("Triangular average of variance", average, "eV^2", ".4f")
show("True D / hot-tangent D at cold end", tangent_ratio, "(ratio)", ".3f")
show("Anneal time", anneal_days, "days")
show("Rms displacement along one axis at cold end", spread_nm, "nm", ".3f")
show("Rough gap at zero temperature", GAP_ZERO, "eV")
show("Rough gap slope parameter", GAP_SLOPE, "eV/K")
show("Rough gap temperature parameter", GAP_T, "K")
show("Rough density-of-states mass, both bands", MASS_RATIO, "electron masses")
show("Heat capacity size at crossing, for this gap formula only", gap_heat, "k_B", ".3f")
show("Three-point shift, C = 1 k_B in both channels", heat_shift, "eV^2", ".4f")
show("Donor density", DONORS, "cm^-3")
show("Intrinsic density at cold end", intrinsic_density(T_cold), "cm^-3", ".2e")
show("Vacancy-channel change by donors at cold end",
     100 * (electron_ratio(T_cold) - 1), "%", ".3f")
show("Three-point shift by donors", doping_shift, "eV^2", ".2e")
show("Vacancy supersaturation at cold end", 100 * (SUPERSATURATION - 1), "%")
show("Change of D by supersaturation", 100 * cold_change, "%", ".2f")
show("Three-point shift by supersaturation", super_shift, "eV^2", ".4f")
print("every check passed")
```

Printed output:

```
Interstitial prefactor: 2000 cm2/s
Interstitial enthalpy: 4.9 eV
Vacancy prefactor: 0.005 cm2/s
Vacancy enthalpy: 3.7 eV
Enthalpy difference: 1.2 eV
Crossing inverse thermal energy: 10.749 1/eV
Crossing temperature: 1079.6 K
Peak curvature in inverse thermal energy: 0.36 eV^2
Peak curvature of ln D in 1/T: 4.848e+07 K^2
Full width of bend at half maximum: 2.938 1/eV
Half-maximum temperature, cold side: 949.8 K
Half-maximum temperature, hot side: 1250.4 K
Rows: T (K), beta (1/eV), D (cm2/s), vacancy share, mean H (eV),
      variance (eV^2), added curvature for C = 1 k_B (eV^2)
1000.0  11.605  1.530e-21  0.7362  4.0166  0.2797  0.0074
1079.6  10.749  5.333e-20  0.5000  4.3000  0.3600  0.0087
1230.8  9.429  2.077e-17  0.1701  4.6959  0.2033  0.0112
1600.0  7.253  7.468e-13  0.0148  4.8822  0.0210  0.0190
Point spacing in inverse thermal energy: 2.176 1/eV
Three-point curvature: 0.2058 eV^2
Triangular average of variance: 0.2058 eV^2
True D / hot-tangent D at cold end: 3.456 (ratio)
Anneal time: 30 days
Rms displacement along one axis at cold end: 0.891 nm
Rough gap at zero temperature: 1.17 eV
Rough gap slope parameter: 0.00047 eV/K
Rough gap temperature parameter: 640 K
Rough density-of-states mass, both bands: 1.1 electron masses
Heat capacity size at crossing, for this gap formula only: 0.474 k_B
Three-point shift, C = 1 k_B in both channels: 0.0116 eV^2
Donor density: 1e+16 cm^-3
Intrinsic density at cold end: 1.05e+18 cm^-3
Vacancy-channel change by donors at cold end: 0.479 %
Three-point shift by donors: 6.82e-04 eV^2
Vacancy supersaturation at cold end: 10 %
Change of D by supersaturation: 4.96 %
Three-point shift by supersaturation: 0.0102 eV^2
every check passed
```
